# Pulse-energy statistics of a linear SASE free-electron laser: verification in Python

```python
"""
Result under test: linear SASE pulses with relative energy rms sigma have
M = 1/sigma**2 effective modes. Equal modes give the gamma density
p(w) = M**M * w**(M-1) * exp(-M*w) / Gamma(M), w = energy / mean energy.
Unequal modes have weights lambda_n (sum 1), M = 1/sum(lambda_n**2), and
only the first two moments are then guaranteed to agree with the gamma law.
Bandwidth means the rms width of the power gain spectrum in angular frequency.
"""
import numpy as np
from scipy import constants, optimize, special, stats

rng = np.random.default_rng(71823)

# Inputs: rough values for 13.5 nm exposure of an organic resist
sigma = 0.20
wavelength_nm = 13.5
relative_bandwidth = 0.003
pulse_energy_uJ = 1.0
area_cm2 = 0.04
dose_mJ_cm2 = 30.0
absorbed_fraction = 0.20
resist_thickness_nm = 40.0
heat_capacity_J_cm3K = 1.5
pixel_nm = 10.0
sample_pulses = 1000
jitter = 0.05
saturation_ratio = 0.01

M = 1.0 / sigma**2
gamma_law = stats.gamma(M, scale=1.0 / M)

# Distribution of a weighted sum of exponentials by Fourier inversion
dt_cf = 0.05
t_cf = (np.arange(8000) + 0.5) * dt_cf


def characteristic(weights):
    return np.exp(-np.log(1 - 1j * t_cf[:, None] * weights).sum(axis=1))


def upper_tail(cf, w):
    integrand = np.imag(np.exp(-1j * t_cf * w) * cf) / t_cf
    return 0.5 + integrand.sum() * dt_cf / np.pi


def density(cf, w_values):
    return np.array([np.real(np.exp(-1j * t_cf * w) * cf).sum()
                     * dt_cf / np.pi for w in w_values])


cf_equal = characteristic(np.full(int(round(M)), 1.0 / M))
w_grid = np.linspace(0.0, 4.0, 1601)
pdf_equal = density(cf_equal, w_grid)
assert np.max(np.abs(pdf_equal - gamma_law.pdf(w_grid))) < 1e-7
for w in (0.5, 1.0, 1.5):
    assert abs(upper_tail(cf_equal, w) - gamma_law.sf(w)) < 1e-8
peak = 1.0 - 1.0 / M
assert abs(w_grid[np.argmax(pdf_equal)] - peak) < 0.003

# Flat bunch: find its length in units of inverse bandwidth
def flat_modes(a):
    return a**2 / (np.sqrt(np.pi) * a * special.erf(a) - 1 + np.exp(-a**2))


flat_length = optimize.brentq(lambda a: flat_modes(a) - M, 5.0, 200.0)
nodes, node_weights = np.polynomial.legendre.leggauss(220)
times = 0.5 * flat_length * nodes
root_w = np.sqrt(0.5 * node_weights)
kernel = np.exp(-0.5 * (times[:, None] - times[None, :])**2)
flat_weights = np.linalg.eigvalsh(root_w[:, None] * kernel * root_w)
assert abs(1 / np.sum(flat_weights**2) - M) < 1e-5
cf_flat = characteristic(flat_weights)

# Gaussian bunch: numerical eigenvalues against the geometric series
gauss_rms = 0.5 * np.sqrt(M**2 - 1)
times = np.linspace(-7 * gauss_rms, 7 * gauss_rms, 451)
step = times[1] - times[0]
current = np.exp(-0.5 * (times / gauss_rms)**2)
current *= step / (gauss_rms * np.sqrt(2 * np.pi))
root_i = np.sqrt(current)
kernel = np.exp(-0.5 * (times[:, None] - times[None, :])**2)
numeric = np.linalg.eigvalsh(root_i[:, None] * kernel * root_i)[::-1]
q = (M - 1) / (M + 1)
gauss_weights = (1 - q) * q**np.arange(200)
assert np.max(np.abs(numeric[:30] - gauss_weights[:30])) < 1e-6
assert abs(1 / np.sum(numeric**2) - M) < 1e-5
cf_gauss = characteristic(gauss_weights)


def skewness(weights):
    return 2 * np.sum(weights**3) / np.sum(weights**2)**1.5


pdf_gauss = density(cf_gauss, w_grid)
dw = w_grid[1] - w_grid[0]
third = np.sum((w_grid - 1)**3 * pdf_gauss) * dw
assert abs(third / sigma**3 - skewness(gauss_weights)) < 1e-3
skew_gamma = 2 / np.sqrt(M)
assert skewness(gauss_weights) > skewness(flat_weights) > skew_gamma
high_count = 0
for _ in range(4):
    samples = rng.standard_exponential((100000, 150)) @ gauss_weights[:150]
    high_count += np.count_nonzero(samples > 1.5)
tail_gauss = upper_tail(cf_gauss, 1.5)
assert abs(high_count / 400000 - tail_gauss) < 8e-4
assert tail_gauss > gamma_law.sf(1.5)

# Coherence time from the Fourier transform of the gain spectrum
freq = np.linspace(-9, 9, 721)
spectrum = np.exp(-freq**2 / 2)
spectrum /= spectrum.sum()
delays = np.linspace(-8, 8, 801)
coherence = np.exp(1j * delays[:, None] * freq) @ spectrum
tau_numeric = np.sum(np.abs(coherence)**2) * (delays[1] - delays[0])
assert abs(tau_numeric - np.sqrt(np.pi)) < 1e-6

# Pulses built from random electron arrival times and a linear gain filter.
# A whole number of optical cycles per bin removes a false coherent signal.
bins, padding, electrons, batch = 128, 16, 1500, 1000
grid_size = bins + 2 * padding
bin_time = flat_length / bins
cycles = round(bin_time / relative_bandwidth / (2 * np.pi))
filter_freq = 2 * np.pi * np.fft.fftfreq(grid_size, bin_time)
gain = np.exp(-filter_freq**2 / 4)
offset = np.arange(batch)[:, None] * grid_size + padding
powers = []
for _ in range(10):
    position = rng.random((batch, electrons)) * bins
    index = (offset + position.astype(int)).ravel()
    phase = (2 * np.pi * cycles * position).ravel()
    size = batch * grid_size
    source = (np.bincount(index, np.cos(phase), size)
              + 1j * np.bincount(index, np.sin(phase), size))
    source = source.reshape(batch, grid_size)
    field = np.fft.ifft(np.fft.fft(source, axis=1) * gain, axis=1)
    powers.append(np.abs(field)**2)
power = np.concatenate(powers)
energy = power.sum(axis=1)
energy /= energy.mean()
relative_variance = energy.var()
assert abs(relative_variance * M - 1) < 0.07
ks_gamma = stats.kstest(energy, gamma_law.cdf).statistic
ks_normal = stats.kstest(energy, stats.norm(1, sigma).cdf).statistic
assert ks_gamma < 0.02 and ks_gamma < ks_normal
middle_power = power[:, padding + bins // 2]
middle_power = middle_power / middle_power.mean()
assert abs(middle_power.var() - 1) < 0.12
group_rms = energy.reshape(-1, 20).mean(axis=1).std()
assert abs(group_rms * np.sqrt(20 * M) - 1) < 0.13

# Weak saturation, using a local compression of the simulated power
plateau = power[:, padding + 20:padding + bins - 20].mean()
compressed = power / (1 + saturation_ratio * power / plateau)
compressed_energy = compressed.sum(axis=1)
compressed_variance = compressed_energy.var() / compressed_energy.mean()**2
variance_factor = compressed_variance / relative_variance
assert abs(variance_factor - (1 - 4 * saturation_ratio)) < 0.012
M_saturation = M * (1 - 4 * saturation_ratio)

# Sampling error and independent gain jitter
trials = rng.gamma(M, 1 / M, (3000, sample_pulses))
estimates = trials.mean(axis=1)**2 / trials.var(axis=1, ddof=1)
M_error = np.sqrt(2 * M * (M + 1) / sample_pulses)
assert abs(estimates.std() / M_error - 1) < 0.07
M_jitter = 1 / ((1 + sigma**2) / (1 + jitter**2) - 1)
log_width = np.sqrt(np.log(1 + jitter**2))
factors = rng.lognormal(-log_width**2 / 2, log_width, 2000000)
jittered = rng.gamma(M_jitter, 1 / M_jitter, 2000000) * factors
assert abs(jittered.var() / jittered.mean()**2 - sigma**2) < 3e-4

# Photon counting law checked by mixing Poisson probabilities
mean_test = 10.0
counts = np.arange(100)
mix_w = np.linspace(0.001, 4, 4000)
mix_p = gamma_law.pdf(mix_w)
mix_p /= mix_p.sum()
count_p = stats.poisson.pmf(counts[:, None], mean_test * mix_w) @ mix_p
count_mean = counts @ count_p
count_variance = (counts - count_mean)**2 @ count_p
assert abs(count_variance / count_mean**2 - 1 / mean_test - 1 / M) < 1e-5

# Exposure example and sizes of neglected effects
omega = 2 * np.pi * constants.c / (wavelength_nm * 1e-9)
bandwidth = relative_bandwidth * omega
tau_fs = np.sqrt(np.pi) / bandwidth * 1e15
length_fs = flat_length / bandwidth * 1e15
photon_J = constants.h * constants.c / (wavelength_nm * 1e-9)
photon_eV = photon_J / constants.e
photons_pulse = pulse_energy_uJ * 1e-6 / photon_J
fluence = pulse_energy_uJ * 1e-3 / area_cm2
pulses = dose_mJ_cm2 / fluence
dose_rms = 1 / np.sqrt(pulses * M)
photons_pixel = (dose_mJ_cm2 * 1e-3 * absorbed_fraction
                 * pixel_nm**2 * 1e-14 / photon_J)
shot_rms = 1 / np.sqrt(photons_pixel)
pixel_rms = np.sqrt(shot_rms**2 + dose_rms**2)
local_bound = 1 / np.sqrt(pulses)
heating = (fluence * 1e-3 * absorbed_fraction
           / (resist_thickness_nm * 1e-7 * heat_capacity_J_cm3K))
p05, median, p95 = gamma_law.ppf([0.05, 0.5, 0.95])


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Relative pulse energy rms", 100 * sigma, "%")
show("Effective modes M", M)
show("Mean pulse energy at resist", pulse_energy_uJ, "uJ")
show("Most probable energy", peak * pulse_energy_uJ, "uJ")
show("Median energy", median * pulse_energy_uJ, "uJ")
show("5th percentile energy", p05 * pulse_energy_uJ, "uJ")
show("95th percentile energy", p95 * pulse_energy_uJ, "uJ")
show("Gamma density at mean energy",
     gamma_law.pdf(1) / pulse_energy_uJ, "1/uJ")
show("Skewness, gamma", skew_gamma)
show("Skewness, flat bunch", skewness(flat_weights))
show("Skewness, Gaussian bunch", skewness(gauss_weights))
show("P(w > 1.5), gamma", 100 * gamma_law.sf(1.5), "%")
show("P(w > 1.5), normal", 100 * stats.norm.sf(1.5, 1, sigma), "%")
show("P(w > 1.5), flat bunch", 100 * upper_tail(cf_flat, 1.5), "%")
show("P(w > 1.5), Gaussian bunch", 100 * tail_gauss, "%")
show("P(w < 0.5), gamma", 100 * gamma_law.cdf(0.5), "%")
show("P(w < 0.5), normal", 100 * stats.norm.cdf(0.5, 1, sigma), "%")
show("Gaussian-bunch mode ratio q", q)
show("Simulated pulses", len(energy), digits=6)
show("Simulated energy rms", 100 * np.sqrt(relative_variance), "%")
show("Largest CDF gap, simulation to gamma", ks_gamma)
show("Largest CDF gap, simulation to normal", ks_normal)
show("Wavelength", wavelength_nm, "nm")
show("Photon energy", photon_eV, "eV")
show("Relative rms bandwidth", 100 * relative_bandwidth, "%")
show("Coherence time", tau_fs, "fs")
show("Flat bunch a = bandwidth * length", flat_length)
show("Flat pulse length, one transverse mode", length_fs, "fs")
show("Length / coherence time", length_fs / tau_fs)
show("Pulses used to estimate M", sample_pulses)
show("Standard error of M, equal modes", M_error)
show("Assumed gain jitter", 100 * jitter, "%")
show("M corrected for jitter", M_jitter)
show("Mean power / saturation power r", saturation_ratio)
show("Simulated saturation variance factor", variance_factor)
show("M corrected for saturation", M_saturation)
show("Exposed area", area_cm2, "cm2")
show("Mean fluence per pulse", fluence, "mJ/cm2")
show("Target dose", dose_mJ_cm2, "mJ/cm2")
show("Number of pulses", pulses)
show("Dose rms from pulse energies", 100 * dose_rms, "%")
show("Dose rms from pulse energies", dose_rms * dose_mJ_cm2, "mJ/cm2")
show("Photons per mean pulse", photons_pulse)
show("Photon noise of one pulse", 100 / np.sqrt(photons_pulse), "%")
show("Pixel side", pixel_nm, "nm")
show("Absorbed fraction", absorbed_fraction)
show("Absorbed photons per pixel", photons_pixel)
show("Photon shot noise per pixel", 100 * shot_rms, "%")
show("Total pixel noise", 100 * pixel_rms, "%")
show("Local dose rms bound from SASE, one mode", 100 * local_bound, "%")
show("Resist thickness", resist_thickness_nm, "nm")
show("Rough resist heat capacity", heat_capacity_J_cm3K, "J/(cm3 K)")
show("Resist heating by one mean pulse", heating, "K")
print("finished without a failed check")
```

Running it gives:

```
Relative pulse energy rms: 20 %
Effective modes M: 25
Mean pulse energy at resist: 1 uJ
Most probable energy: 0.96 uJ
Median energy: 0.9867 uJ
5th percentile energy: 0.6953 uJ
95th percentile energy: 1.35 uJ
Gamma density at mean energy: 1.988 1/uJ
Skewness, gamma: 0.4
Skewness, flat bunch: 0.4634
Skewness, Gaussian bunch: 0.533
P(w > 1.5), gamma: 1.26 %
P(w > 1.5), normal: 0.621 %
P(w > 1.5), flat bunch: 1.365 %
P(w > 1.5), Gaussian bunch: 1.478 %
P(w < 0.5), gamma: 0.1192 %
P(w < 0.5), normal: 0.621 %
Gaussian-bunch mode ratio q: 0.9231
Simulated pulses: 10000
Simulated energy rms: 19.99 %
Largest CDF gap, simulation to gamma: 0.009301
Largest CDF gap, simulation to normal: 0.03526
Wavelength: 13.5 nm
Photon energy: 91.84 eV
Relative rms bandwidth: 0.3 %
Coherence time: 4.234 fs
Flat bunch a = bandwidth * length: 43.74
Flat pulse length, one transverse mode: 104.5 fs
Length / coherence time: 24.68
Pulses used to estimate M: 1000
Standard error of M, equal modes: 1.14
Assumed gain jitter: 5 %
M corrected for jitter: 26.73
Mean power / saturation power r: 0.01
Simulated saturation variance factor: 0.9613
M corrected for saturation: 24
Exposed area: 0.04 cm2
Mean fluence per pulse: 0.025 mJ/cm2
Target dose: 30 mJ/cm2
Number of pulses: 1200
Dose rms from pulse energies: 0.5774 %
Dose rms from pulse energies: 0.1732 mJ/cm2
Photons per mean pulse: 6.796e+10
Photon noise of one pulse: 0.0003836 %
Pixel side: 10 nm
Absorbed fraction: 0.2
Absorbed photons per pixel: 407.8
Photon shot noise per pixel: 4.952 %
Total pixel noise: 4.986 %
Local dose rms bound from SASE, one mode: 2.887 %
Resist thickness: 40 nm
Rough resist heat capacity: 1.5 J/(cm3 K)
Resist heating by one mean pulse: 0.8333 K
finished without a failed check
```
